Q: How does the melting curve of lead fix the pressure dependence of its self-diffusion?

I want to estimate self-diffusion in a lead contact that fills a closed cavity in a chip package. When the part warms up, the lead wants to expand and gets squeezed. My starting assumption is that temperature T and pressure P enter the diffusivity through the melting temperature Tₘ(P):

D = D₀ exp(−b Tₘ(P)/T), with D₀ and b fixed.

How do I get the activation energy and the activation volume from this? Where do the latent heat and the volume change on melting come in? And what slope would an Arrhenius plot of the squeezed lead show?


A: Your law gives the activation energy Q = b k Tₘ and the activation volume ΔV = (Q/Tₘ) dTₘ/dP = Q ΔVₘ/ΔHₘ. The seven problems below derive this and then carry it into your cavity.

Conventions. k is Boltzmann's constant and T is the absolute temperature. P is counted from the stress-free state, so P = 0 means no load. Q, ΔV, the latent heat ΔHₘ and the volume change ΔVₘ are all per atom unless a molar unit is written. ΔHₘ and ΔVₘ mean liquid minus solid, and ΔHₘ > 0. The metal is solid throughout, up to the melting point itself. The two activation quantities are defined by

Q = −k [∂ ln D/∂(1/T)] at fixed P,
ΔV = −kT [∂ ln D/∂P] at fixed T.


PROBLEM 1. The activation energy

(a) Find Q at pressure P.
(b) Find D at the melting point.
(c) Suppose you know only that D = D₀ exp(−Q(P)/kT) with fixed D₀. Show that Q is proportional to Tₘ exactly when D at the melting point is the same at every pressure.

Solution.

(a) Take the logarithm:

ln(D/D₀) = −b Tₘ(P) · (1/T).

At fixed P this is a straight line in 1/T with slope −b Tₘ(P). Multiplying the slope by −k gives

Q(P) = b k Tₘ(P).

This is the van Liempt rule.

(b) Put T = Tₘ(P). The ratio in the exponent becomes 1, so

D(Tₘ(P), P) = D₀ exp(−b).

No pressure is left on the right-hand side.

(c) At the melting point, ln(D/D₀) = −Q(P)/[k Tₘ(P)]. The left-hand side is independent of P if and only if Q/Tₘ is. Calling that constant ratio b k brings back your law.

For numbers I use a model metal with assumed b = 17 and assumed Tₘ(0) = 600 K. It has Q(0) = 0.879 eV, and at its melting point D/D₀ = 4.14 × 10⁻⁸.


PROBLEM 2. The activation volume

(a) Find ΔV from the law.
(b) Show that it is also the pressure derivative of an activation Gibbs energy, and state what must be held fixed for that.

Solution.

(a) At fixed T, the pressure acts through Tₘ alone:

∂ ln D/∂P = −(b/T) dTₘ/dP.

Multiply by −kT. The temperature cancels:

ΔV = b k dTₘ/dP.

Problem 1 gives b k = Q/Tₘ, hence

ΔV = (Q/Tₘ) dTₘ/dP.

At a given pressure, ΔV therefore does not depend on T.

(b) Write the diffusivity as D = A exp(−ΔG/kT) with ΔG = Q − TΔS. Let the prefactor A and the activation entropy ΔS both be independent of T and P. Then

D = A exp(ΔS/k) exp(−Q/kT), so D₀ = A exp(ΔS/k),

which is fixed, as your law requires. Differentiate ΔG at fixed T. The term TΔS drops out, and

∂ΔG/∂P = dQ/dP = b k dTₘ/dP.

This is the ΔV of part (a). In this law, pressure raises the activation energy at the rate ΔV.


PROBLEM 3. Latent heat and volume change

(a) Derive the slope of the melting curve.
(b) Eliminate it from ΔV.
(c) What decides the sign of ΔV?

Solution.

(a) On the melting curve the solid and the liquid have equal chemical potentials. Move a small step along the curve. Each potential changes by −S dT + V dP, where S and V are the entropy and volume per atom of that phase. The two changes must be equal:

−S(solid) dTₘ + V(solid) dP = −S(liquid) dTₘ + V(liquid) dP.

Collect terms:

[S(liquid) − S(solid)] dTₘ = ΔVₘ dP.

At coexistence the entropy difference is ΔHₘ/Tₘ. This gives the Clausius–Clapeyron equation:

dTₘ/dP = Tₘ ΔVₘ/ΔHₘ.

(b) Insert it into the result of Problem 2. The factor Tₘ cancels:

ΔV = (Q/Tₘ) · Tₘ ΔVₘ/ΔHₘ = Q ΔVₘ/ΔHₘ.

In a more symmetric form,

ΔV/Q = ΔVₘ/ΔHₘ = r.

The ratio r has the unit of an inverse pressure. It is the same whether both melting quantities are taken per atom or per mole.

(c) Q and ΔHₘ are positive, so ΔV has the sign of ΔVₘ. If the metal expands on melting, pressure slows diffusion. If it contracts on melting, the same law makes pressure speed diffusion up.

For the model metal, take an assumed ΔHₘ = 5 kJ/mol and an assumed ΔVₘ = 0.6 cm³/mol. Then

r = 0.120 per GPa,
dTₘ/dP = 72.0 K/GPa at P = 0,
ΔV = 16.9 Å³ per atom at P = 0.


PROBLEM 4. From a slope to a finite pressure

Let r keep the same value over the pressure range considered.

(a) Find Tₘ(P), Q(P) and ΔV(P).
(b) By what factor does a pressure P change D at fixed T?
(c) To what temperature must the compressed metal be brought to recover the original D?
(d) How can measurements of D test the law?

Solution.

(a) Clausius–Clapeyron now reads dTₘ/Tₘ = r dP. Integrate from 0 to P:

Tₘ(P) = Tₘ(0) exp(rP).

Since Q = b k Tₘ and ΔV = rQ, both carry the same factor:

Q(P) = Q(0) exp(rP),
ΔV(P) = r Q(0) exp(rP).

(b) Subtract the logarithms of D at the two pressures:

ln[D(T,P)/D(T,0)] = −(b/T)[Tₘ(P) − Tₘ(0)] = −[Q(0)/kT] [exp(rP) − 1].

The same result follows from integrating the definition of ΔV, because −(1/kT) times the integral of ΔV from 0 to P gives the same bracket.

(c) D is unchanged if Tₘ/T is unchanged. The required temperature T′ therefore satisfies Tₘ(P)/T′ = Tₘ(0)/T, or

T′ = T exp(rP).

(d) Part (b) can be solved for b:

b = T ln[D(T,0)/D(T,P)] / [Tₘ(P) − Tₘ(0)].

This uses two pressures at one temperature. Problem 1 gives b = Q/(k Tₘ), which uses several temperatures at one pressure. The law requires both values of b to agree.

Example: the model metal at T = 373 K and P = 0.5 GPa. Its melting temperature rises to 637.1 K. Its diffusivity drops to 0.184 of the value at zero pressure. Heating it to 396.1 K restores the original D.


PROBLEM 5. The pressure in your cavity

Lead fills a closed, rigid cavity whose size does not change. It is stress-free at T₀ = 293 K and is then warmed to T. The lead responds elastically, and its stiffness and expansion coefficient keep their values over the interval. Find the pressure.

Solution.

Free lead would expand by the linear strain α(T − T₀) in every direction, where α is the linear expansion coefficient. The cavity holds the total strain at zero, so the elastic strain must be

ε = −α(T − T₀)

along each axis. For a cubic crystal, Hooke's law for the normal stress along axis 1 is

σ₁ = C₁₁ε₁ + C₁₂(ε₂ + ε₃).

With three equal strains this becomes σ₁ = (C₁₁ + 2C₁₂)ε, and the other two axes give the same value. There is no shear strain, so C₄₄ does not enter. The stress is a pure pressure, whatever the orientation of a grain, so a polycrystal filling the cavity has the same P in every grain. With P = −σ₁,

P = g (T − T₀), where g = (C₁₁ + 2C₁₂) α.

For lead, D. N. Blaschke lists C₁₁ = 49.66 GPa and C₁₂ = 42.31 GPa at room temperature. Kaye and Laby Online (NPL) lists α = 28.9 ppm/K at 293 K. I take the stiffnesses as isothermal ones. The result is

g = 3.88 MPa per kelvin.

Warming to 373 K gives P = 0.310 GPa.


PROBLEM 6. Diffusion in the squeezed lead

Combine Problems 4 and 5. How much slower is self-diffusion in the cavity than in unloaded lead at the same temperature?

Solution.

Replace P by g(T − T₀) in Problem 4(b):

ln[D(cavity)/D(free)] = −[Q(0)/kT] {exp[r g (T − T₀)] − 1}.

For r > 0 and T > T₀ the right-hand side is negative, so the confined metal diffuses more slowly.

The stiffness and expansion are lead's listed values. The quantities b, Tₘ(0), ΔHₘ and ΔVₘ are still the assumed ones from Problems 1 and 3. The numbers below therefore belong to this model of your contact and are not measured diffusivities of lead.

At 323 K: P = 0.116 GPa, D(cavity)/D(free) = 0.641
At 373 K: P = 0.310 GPa, D(cavity)/D(free) = 0.354
At 423 K: P = 0.504 GPa, D(cavity)/D(free) = 0.222

Over these three temperatures the slowdown grows with heating, because the pressure climbs as well.


PROBLEM 7. The slope of your Arrhenius plot

You plot ln D of the confined lead against 1/T and read off Q* = −k d ln D/d(1/T).

(a) Express Q* through Q and ΔV.
(b) Show that for r > 0 it lies below Q(0), the value for free lead.
(c) What prefactor does the tangent to the plot give?

Solution.

(a) Since d(1/T) = −dT/T², the definition is the same as Q* = kT² d ln D/dT. Along the heating path both T and P change, with dP/dT = g. The chain rule gives

d ln D/dT = Q(P)/(kT²) − g ΔV(P)/(kT).

Multiply by kT²:

Q* = Q(P) − g T ΔV(P).

With ΔV = rQ this becomes

Q* = Q(P) (1 − r g T).

The plot thus yields neither Q(0) nor Q(P). The rising pressure takes away the term g T ΔV.

(b) Write x = r g T and x₀ = r g T₀. Then Q(P) = Q(0) exp(x − x₀), and

Q*/Q(0) = exp(−x₀) · exp(x)(1 − x).

The derivative of exp(x)(1 − x) is −x exp(x), which is negative for x > 0. The function therefore falls from its value 1 at x = 0, and so

Q*/Q(0) < exp(−x₀) < 1.

The pressure raises the true activation energy Q(P), yet the slope on the plot is smaller than for free lead.

(c) Extend the tangent at temperature T to 1/T = 0. Its intercept is

ln D* = ln D + Q*/kT.

Insert ln D = ln D₀ − Q(P)/kT and the result of (a). The terms in Q(P) cancel:

D* = D₀ exp(−g ΔV(P)/k).

The apparent prefactor is reduced as well, and this is how a smaller slope can go together with slower diffusion.

For the model contact at 373 K:

activation energy of free lead, Q(0) = 0.879 eV
activation energy at the cavity pressure, Q(P) = 0.912 eV
slope of the Arrhenius plot, Q* = 0.754 eV
apparent prefactor, D*/D₀ = 0.00722

To get from your plot back to free lead, first undo the heating path with Q(P) = Q*/(1 − r g T), which holds for r g T < 1. Then undo the pressure with Q(0) = Q(P) exp(−rP). The melting curve enters both steps through the single ratio r = ΔVₘ/ΔHₘ.